**Friedel-adjusted screening of a charge beside a two-dimensional band**

The program finds the inverse screening length $q_s$ for which $(g/\pi)\sum_\ell\delta_\ell(k_F)=Z$, where $\delta_\ell$ are absolute phase shifts, $g$ is the spin-valley degeneracy, $k_F$ is the Fermi wave number and $Ze$ is the impurity charge. It asserts that phases from radial integration agree with direct solutions of the Schrödinger equation, and that thermal level counts in a large disk agree with the phase sum for both signs of charge. Further assertions cover the real-space potential, the complete Born sum, the second-order charge, the low-energy phase and the transport width. For a model Si(100) inversion layer at $10^{12}$ cm$^{-2}$, $q_s$ is 3.2% above the Thomas–Fermi value for $Z=+1$ and 6.3% below it for $Z=-1$. The adjustment shrinks as the density rises through the three values computed, with the charge-to-sheet distance held fixed. Layer thickness and image charges, absent from the sheet model, raise the Born scattering rate by a factor of about 3.1.

## Numerical check

```python
"""Friedel-adjusted screening of a charge Z*e beside a two-dimensional band.
Result under test: (g/pi) * sum over all m of delta_m(k_F) = Z fixes q_s in
    V(q) = -Z e^2 exp(-q d) / (2 eps (q + q_s)).
delta_m: absolute phase shift of angular momentum m; g: spin times valley
degeneracy; d: distance of charge from sheet; q_s: inverse screening length.
Internal units are nm and eV.  MASS = m*/hbar^2 and COUL = e^2/(4 pi eps).
The Born part of the infinite m sum is added in closed form.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import jv, yv, jvp, yvp, expit, ai_zeros

# Rough typical parameters of a Si(100) inversion layer
G = 4
M_REL, M_NORMAL = 0.19, 0.916
K_SI, K_OX = 11.7, 3.9
K_AVG = (K_SI + K_OX) / 2
DIST = 2.5                      # nm
DENSITY = 1.0e12                # cm^-2
N_IMP = 1.0e11                  # cm^-2
N_DEPL = 1.0e11                 # cm^-2
T_OX = 20.0                     # nm
TEMP = 4.2                      # K

MASS = M_REL * sc.m_e * sc.e / sc.hbar**2 * 1e-18        # 1/(eV nm^2)
COUL = sc.e / (4 * np.pi * sc.epsilon_0 * K_AVG) * 1e9  # eV nm
Q_TF = G * MASS * COUL
KT = sc.k * TEMP / sc.e


def fermi_k(density_cm2):
    return np.sqrt(4 * np.pi * density_cm2 * 1e-14 / G)


KF = fermi_k(DENSITY)
EF = KF**2 / (2 * MASS)

LAG_X, LAG_W = np.polynomial.laguerre.laggauss(64)
gx, gw = np.polynomial.legendre.leggauss(1000)
THETA, THETA_W = np.pi * (gx + 1) / 2, np.pi * gw / 2


def shape(r, qs, d=DIST):
    """V(r) = -Z * COUL * shape(r)."""
    r = np.asarray(r, dtype=float)
    height = d + LAG_X / qs
    return (height / (r[..., None]**2 + height**2)**1.5) @ LAG_W / qs


# Radial mesh: geometric near the charge, uniform outside
R_MATCH = 120.0
NODES = np.concatenate((np.geomspace(1e-3, 10, 401),
                        np.linspace(10, R_MATCH, 441)[1:]))
POINTS = np.empty(2 * len(NODES) - 1)
POINTS[0::2] = NODES
POINTS[1::2] = (NODES[1:] + NODES[:-1]) / 2
STEPS = np.diff(NODES)
M_MAX = 15


@lru_cache(maxsize=None)
def bessel_tables(k, mmax):
    m = np.arange(mmax + 1)
    x = k * POINTS[:, None]
    return jv(m, x), yv(m, x)


def radial_phases(k, qs, z, mmax=M_MAX):
    """Absolute and Born phases, both for the potential cut at R_MATCH."""
    J, Y = bessel_tables(float(k), mmax)
    a = np.pi * MASS * COUL * z * POINTS * shape(POINTS, qs)

    def slope(i, delta):
        return a[i] * (J[i] * np.cos(delta) - Y[i] * np.sin(delta))**2

    delta = np.zeros(mmax + 1)
    for n, h in enumerate(STEPS):
        i = 2 * n
        s1 = slope(i, delta)
        s2 = slope(i + 1, delta + h * s1 / 2)
        s3 = slope(i + 1, delta + h * s2 / 2)
        s4 = slope(i + 2, delta + h * s3)
        delta = delta + h * (s1 + 2 * s2 + 2 * s3 + s4) / 6
    f = a[:, None] * J**2
    born = (STEPS[:, None] * (f[0:-1:2] + 4 * f[1::2] + f[2::2]) / 6).sum(0)
    return delta, born


def both_signs_of_m(values):
    return values[0] + 2 * np.sum(values[1:])


def displaced(k, qs, z):
    delta, born = radial_phases(k, qs, z)
    return G / np.pi * both_signs_of_m(delta - born) + z * Q_TF / qs


def solve_screening(k, z):
    low = 0.3 if z > 0 else 0.05
    return brentq(lambda q: displaced(k, q, z) / z - 1,
                  low * Q_TF, 8 * Q_TF, xtol=1e-8, rtol=1e-10)


def born_phases(k, qs, z, mmax):
    q = 2 * k * np.sin(THETA / 2)
    f = THETA_W * np.exp(-q * DIST) / (q + qs)
    return MASS * COUL * z * np.cos(np.outer(np.arange(mmax + 1), THETA)) @ f


def full_phases(k, qs, z):
    delta, born = radial_phases(k, qs, z)
    return delta - born + born_phases(k, qs, z, M_MAX)


def transport_width(k, delta):
    row = np.concatenate(([0], delta[:0:-1], delta, [0]))
    return 2 / k * np.sum(np.sin(np.diff(row))**2)


def thickness_factors(q):
    """Impurity and electron-electron factors for density b^3 z^2 e^(-bz)/2."""
    b = 3 / DIST
    p = (b / (b + q))**3
    f = b * (8 * b**2 + 9 * b * q + 3 * q**2) / (8 * (b + q)**3)
    return p, f


def born_width(k, qs, layer=False):
    q = 2 * k * np.sin(THETA / 2)
    if layer:
        p, f = thickness_factors(q)
        image = (K_SI - K_OX) / (K_SI + K_OX)
        screen = K_AVG / K_SI * (f + image * p**2)
        v = 2 * np.pi * COUL * p / (q + qs * screen)
    else:
        v = 2 * np.pi * COUL * np.exp(-q * DIST) / (q + qs)
    return MASS**2 / (np.pi * k) * np.sum(THETA_W * v**2 * (1 - np.cos(THETA)))


def mobility(k, width):
    return sc.e / (sc.hbar * N_IMP * 1e4 * k * width) * 1e4   # cm^2/(V s)


# Potential: real-space form against its Hankel integral
for r_test in (0.5, 3.0, 10.0):
    hankel = quad(lambda q: q * jv(0, q * r_test) * np.exp(-q * DIST)
                  / (q + Q_TF), 0, 16, limit=400, epsabs=1e-11)[0]
    assert abs(hankel - shape(r_test, Q_TF)) < 1e-8

# Roots for both signs of the charge
QS = {z: solve_screening(KF, z) for z in (1, -1)}
DELTA = {z: full_phases(KF, QS[z], z) for z in (1, -1)}

# Phases: direct integration of the radial Schroedinger equation
schrodinger_error = 0.0
for z in (1, -1):
    raw = radial_phases(KF, QS[z], z)[0]
    for m in (0, 1, 2):
        def rhs(r, y):
            u = -2 * MASS * COUL * z * shape(r, QS[z])
            return [y[1], -y[1] / r + (m**2 / r**2 + u - KF**2) * y[0]]
        r0 = 1e-3
        start = [1.0, m / r0]
        sol = solve_ivp(rhs, (r0, R_MATCH), start, method="DOP853",
                        rtol=1e-9, atol=1e-11)
        psi, dpsi = sol.y[:, -1]
        x = KF * R_MATCH
        top = dpsi * jv(m, x) - psi * KF * jvp(m, x)
        bottom = dpsi * yv(m, x) - psi * KF * yvp(m, x)
        error = abs(np.sin(np.arctan(top / bottom) - raw[m]))
        schrodinger_error = max(schrodinger_error, error)
assert schrodinger_error < 3e-5

# Born phases: momentum and radial forms, then the complete sum over m
radial_born = radial_phases(KF, Q_TF, 1)[1]
assert np.max(np.abs(radial_born[:4] - born_phases(KF, Q_TF, 1, 3))) < 5e-4
for k_test, qs_test in ((KF, Q_TF), (2 * KF, 0.7 * Q_TF)):
    b = born_phases(k_test, qs_test, 1, 400)
    extrapolated = 2 * both_signs_of_m(b) - both_signs_of_m(b[:201])
    assert abs(G / np.pi * extrapolated - Q_TF / qs_test) < 5e-4

# Monotonic dependence on q_s
for z in (1, -1):
    scan = [displaced(KF, s * Q_TF, z) / z for s in (0.4, 0.7, 1, 1.5, 3)]
    assert np.all(np.diff(scan) < 0)

# Second-order response and the weak-charge limit
def second_order(u):
    q = 2 * KF * np.cosh(u)
    return (2 * np.pi * COUL * np.exp(-q * DIST) / (q + Q_TF))**2


N2 = G * MASS**2 / (2 * np.pi**2) * quad(second_order, 0, 6)[0]
zw = 0.05
even = (displaced(KF, Q_TF, zw) + displaced(KF, Q_TF, -zw)) / (2 * zw**2)
assert abs(even / N2 - 1) < 0.03
weak = [solve_screening(KF, z) / Q_TF for z in (0.02, -0.02)]
assert abs(np.mean(weak) - 1) < 1e-3
assert abs((weak[0] - weak[1]) / 0.04 / N2 - 1) < 0.04


# Level counting in a large disk
def disk_matrix(m, z, qs, radius, h):
    r = (np.arange(int(round(radius / h))) + 0.5) * h
    kinetic = 1 / (2 * MASS)
    diag = kinetic * (2 / h**2 + m**2 / r**2)
    if z:
        diag = diag - z * COUL * shape(r, qs)
    off = -kinetic * (r[:-1] + h / 2) / (h**2 * np.sqrt(r[:-1] * r[1:]))
    return diag, off


R_DISK, H_DISK = 400.0, 0.2
E_TOP = EF + 20 * KT
M_DISK = int(np.sqrt(2 * MASS * E_TOP) * R_DISK) + 1


def thermal_count(z, qs):
    total = 0.0
    for m in range(M_DISK + 1):
        diag, off = disk_matrix(m, z, qs, R_DISK, H_DISK)
        e = eigh_tridiagonal(diag, off, eigvals_only=True, select="v",
                             select_range=(-0.5, E_TOP))
        total += (1 if m == 0 else 2) * np.sum(expit((EF - e) / KT))
    return G * total


free_count = thermal_count(0, Q_TF)
px, pw = np.polynomial.legendre.leggauss(8)
prob, prob_w = (px + 1) / 2, pw / 2
thermal_k = np.sqrt(2 * MASS * (EF + KT * np.log(1 / prob - 1)))
DISK, THERMAL = {}, {}
for z in (1, -1):
    height = DIST + LAG_X / QS[z]
    outside = z * Q_TF / QS[z] * np.sum(
        LAG_W * height / np.sqrt(R_DISK**2 + height**2))
    DISK[z] = thermal_count(z, QS[z]) - free_count + outside
    THERMAL[z] = sum(w * displaced(k, QS[z], z)
                     for k, w in zip(thermal_k, prob_w))
    assert abs(DISK[z] - THERMAL[z]) < 6e-3

# Bound state and the low-energy branch of the m = 0 phase
levels = []
for m in (0, 1):
    diag, off = disk_matrix(m, 1, QS[1], 1500.0, 0.15)
    levels.append(eigh_tridiagonal(diag, off, eigvals_only=True,
                                   select="i", select_range=(0, 1)))
assert levels[0][0] < 0 < levels[0][1] and levels[1][0] > 0
kappa = np.sqrt(-2 * MASS * levels[0][0])
k_low = 1e-4
delta_low = radial_phases(k_low, QS[1], 1, 0)[0][0]
assert np.pi / 2 < delta_low < np.pi
cot_low = 1 / np.tan(delta_low)
cot_bound = 2 / np.pi * np.log(k_low / kappa)
assert abs(cot_low - cot_bound) < 0.15

# Transport width: angular integral and weak-scattering limit
WIDTH = {z: transport_width(KF, DELTA[z]) for z in (1, -1)}
angle = 2 * np.pi * np.arange(256) / 256
m_all = np.arange(-M_MAX, M_MAX + 1)
for z in (1, -1):
    d_all = DELTA[z][np.abs(m_all)]
    amp = np.exp(1j * np.outer(angle, m_all)) @ (np.exp(2j * d_all) - 1)
    angular = np.mean(np.abs(amp)**2 * (1 - np.cos(angle))) / KF
    assert abs(angular / WIDTH[z] - 1) < 1e-10
BORN_WIDTH = born_width(KF, Q_TF)
weak_width = np.mean([transport_width(KF, full_phases(KF, Q_TF, z)) / z**2
                      for z in (0.02, -0.02)])
assert abs(weak_width / BORN_WIDTH - 1) < 5e-3

# Finite-thickness factors from their defining integrals
b_layer = 3 / DIST
z_grid = (np.arange(900) + 0.5) * (30 / b_layer / 900)
rho = b_layer**3 * z_grid**2 * np.exp(-b_layer * z_grid) / 2
rho = rho * (z_grid[1] - z_grid[0])
q_test = 2 * KF
pair = np.exp(-q_test * np.abs(z_grid[:, None] - z_grid[None, :]))
p_test, f_test = thickness_factors(q_test)
assert abs(rho @ np.exp(-q_test * z_grid) - p_test) < 1e-3
assert abs(rho @ pair @ rho - f_test) < 1e-3
layer_ratio = born_width(KF, Q_TF, layer=True) / BORN_WIDTH

# Sizes of other neglected effects
dos = G * MASS / (2 * np.pi)
coulomb_vac = sc.e / sc.epsilon_0 * 1e9
gate_term = dos * coulomb_vac * T_OX / K_OX
set_back = dos * coulomb_vac * DIST / K_SI
gate_loss = 1 - gate_term / (1 + gate_term + set_back)
field = coulomb_vac / K_SI * (DENSITY / 2 + N_DEPL) * 1e-14   # eV/nm
zeros = -ai_zeros(2)[0]
free_kin = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
ladder = (free_kin / M_NORMAL)**(1 / 3) * field**(2 / 3)
primed = (free_kin / M_REL)**(1 / 3) * field**(2 / 3)
gap_same = ladder * (zeros[1] - zeros[0])
gap_other = (primed - ladder) * zeros[0]
mean_depth = 2 * ladder * zeros[0] / (3 * field)
ox_field = sc.e * (DENSITY + N_DEPL) * 1e4 / (K_OX * sc.epsilon_0) * 1e-8

print(f"mass {M_REL} m0, degeneracy {G}, mean permittivity {K_AVG:.1f}")
print(f"relative permittivity: Si {K_SI}, oxide {K_OX}")
print(f"density {DENSITY:.1e} cm^-2, impurities {N_IMP:.1e} cm^-2")
print(f"charge-to-sheet distance {DIST} nm, temperature {TEMP} K")
print(f"k_F {KF:.4f} nm^-1, E_F {EF*1e3:.3f} meV")
print(f"Thomas-Fermi q {Q_TF:.4f} nm^-1, length {1/Q_TF:.4f} nm")
print(f"radial cutoff {R_MATCH:.0f} nm, largest |m| {M_MAX}")
for z in (1, -1):
    print(f"Z={z:+d}: q_s {QS[z]:.4f} nm^-1, length {1/QS[z]:.4f} nm")
    print(f"Z={z:+d}: q_s/q_TF {QS[z]/Q_TF:.4f}")
    print(f"Z={z:+d}: N at q_TF {displaced(KF, Q_TF, z):.5f} electrons")
    print(f"Z={z:+d}: N at root {displaced(KF, QS[z], z):.6f} electrons")
    print(f"Z={z:+d}: delta_0..4 (rad)",
          " ".join(f"{v:.4f}" for v in DELTA[z][:5]))
    plain = G / np.pi * both_signs_of_m(DELTA[z])
    print(f"Z={z:+d}: plain sum to |m|=15 gives {plain:.5f} electrons")
    print(f"Z={z:+d}: 4.2 K count, disk {DISK[z]:.5f}, phases {THERMAL[z]:.5f}")
    print(f"Z={z:+d}: V(0) {-z*COUL*float(shape(0, QS[z]))*1e3:.3f} meV")
    print(f"Z={z:+d}: transport width {WIDTH[z]:.4f} nm")
    print(f"Z={z:+d}: mobility {mobility(KF, WIDTH[z]):.0f} cm^2/(V s)")
    print(f"Z={z:+d}: k_F times mean free path "
          f"{KF/(N_IMP*1e-14*WIDTH[z]):.1f}")
print(f"largest phase difference from Schroedinger {schrodinger_error:.1e} rad")
print(f"second-order N2 {N2:.5f}, from phases {even:.5f} electrons")
print(f"Born width {BORN_WIDTH:.4f} nm, "
      f"mobility {mobility(KF, BORN_WIDTH):.0f} cm^2/(V s)")
print(f"bound state Z=+1: binding {-levels[0][0]*1e3:.4f} meV")
print(f"bound-state kappa {kappa:.5f} nm^-1")
print(f"delta_0 at k=1e-4 nm^-1: {delta_low:.4f} rad")
print(f"its cotangent {cot_low:.3f}, from bound state {cot_bound:.3f}")
for density in (0.3e12, 1e12, 3e12):
    k = fermi_k(density)
    ratio = [(QS[z] if density == DENSITY else solve_screening(k, z)) / Q_TF
             for z in (1, -1)]
    print(f"n {density:.1e} cm^-2: q_s/q_TF Z=+1 {ratio[0]:.4f}, "
          f"Z=-1 {ratio[1]:.4f}")
print(f"kT/E_F: {KT/EF:.3f} at 4.2 K, {sc.k*300/sc.e/EF:.2f} at 300 K")
print(f"gate at {T_OX:.0f} nm: channel charge lost {100*gate_loss:.2f} %")
print(f"thickness and images: Born rate times {layer_ratio:.3f}")
print(f"triangular well: mean depth {mean_depth:.2f} nm")
print(f"subband gaps: same valleys {gap_same*1e3:.1f} meV, "
      f"other {gap_other*1e3:.1f} meV")
print(f"depletion {N_DEPL:.1e} cm^-2, oxide field {ox_field:.3f} MV/cm")
print("done: every assertion held")
```

It prints:

```
mass 0.19 m0, degeneracy 4, mean permittivity 7.8
relative permittivity: Si 11.7, oxide 3.9
density 1.0e+12 cm^-2, impurities 1.0e+11 cm^-2
charge-to-sheet distance 2.5 nm, temperature 4.2 K
k_F 0.1772 nm^-1, E_F 6.300 meV
Thomas-Fermi q 1.8413 nm^-1, length 0.5431 nm
radial cutoff 120 nm, largest |m| 15
Z=+1: q_s 1.9004 nm^-1, length 0.5262 nm
Z=+1: q_s/q_TF 1.0321
Z=+1: N at q_TF 1.03215 electrons
Z=+1: N at root 1.000000 electrons
Z=+1: delta_0..4 (rad) 0.4218 0.0994 0.0313 0.0143 0.0081
Z=+1: plain sum to |m|=15 gives 0.97866 electrons
Z=+1: 4.2 K count, disk 1.00086, phases 1.00046
Z=+1: V(0) -11.352 meV
Z=+1: transport width 2.3769 nm
Z=+1: mobility 36062 cm^2/(V s)
Z=+1: k_F times mean free path 74.6
Z=-1: q_s 1.7248 nm^-1, length 0.5798 nm
Z=-1: q_s/q_TF 0.9368
Z=-1: N at q_TF -0.93989 electrons
Z=-1: N at root -1.000000 electrons
Z=-1: delta_0..4 (rad) -0.4069 -0.0985 -0.0338 -0.0158 -0.0090
Z=-1: plain sum to |m|=15 gives -0.97608 electrons
Z=-1: 4.2 K count, disk -0.99954, phases -0.99942
Z=-1: V(0) 12.204 meV
Z=-1: transport width 2.1822 nm
Z=-1: mobility 39279 cm^2/(V s)
Z=-1: k_F times mean free path 81.2
largest phase difference from Schroedinger 3.4e-08 rad
second-order N2 0.04939, from phases 0.04937 electrons
Born width 2.4745 nm, mobility 34639 cm^2/(V s)
bound state Z=+1: binding 0.0590 meV
bound-state kappa 0.01715 nm^-1
delta_0 at k=1e-4 nm^-1: 2.8439 rad
its cotangent -3.260, from bound state -3.275
n 3.0e+11 cm^-2: q_s/q_TF Z=+1 1.1244, Z=-1 0.8199
n 1.0e+12 cm^-2: q_s/q_TF Z=+1 1.0321, Z=-1 0.9368
n 3.0e+12 cm^-2: q_s/q_TF Z=+1 1.0050, Z=-1 0.9875
kT/E_F: 0.057 at 4.2 K, 4.10 at 300 K
gate at 20 nm: channel charge lost 4.62 %
thickness and images: Born rate times 3.057
triangular well: mean depth 2.57 nm
subband gaps: same valleys 26.8 meV, other 24.7 meV
depletion 1.0e+11 cm^-2, oxide field 0.510 MV/cm
done: every assertion held
```
